Peierls distortion of p-orbital chains as a model for GeTe, part 1

(Sections cited here and not found follow in the second part.)

**Peierls distortion of a half-filled p-orbital chain, and what it says about GeTe**

**Result**

Take a chain with one p orbital per site pointing along the chain, one electron per site, bonds alternately a − u and a + u, nearest-neighbour hoppings t + αu and t − αu, and an elastic cost Ku²/2 per atom. The electrons are independent, the ions are static and the temperature is zero. With z = αu/t, the electronic energy per atom of a chain of identical atoms is

e(u) − e(0) = −(2t/π) z² [ln(4/|z|) − 1/2] + O(z⁴ ln z).

The logarithm outgrows any fixed K, so this chain always distorts, and a gap 4α|u| opens at the Fermi level. In weak coupling that gap is 16t·exp(−1 − 1/λ), with λ = 4α²/(πKt).

GeTe alternates two species along every chain, and for that case the statement needs correcting. With site energies ±Δ the undistorted chain already has a gap 2Δ, the logarithm stops growing at ln(8t/Δ), and the chain distorts only if Δ is below a threshold Δ_c. In a cubic crystal of three crossing chains with σ hopping only and Δ = 0, the u² ln u term survives, tripled, but the gap of the crystal is not the gap of the chain.

**1. Why a chain, and the sign of the hopping**

Ge is s²p² and Te is s²p⁴. If the s shells are taken as filled and inert, a Ge–Te pair holds six p electrons in six p orbitals, which have room for twelve: the p states are half filled. In the rocksalt arrangement a p_x orbital points at its two neighbours along x, and σ hopping alone carries it along that line only. The crystal is then three interpenetrating sets of half-filled chains. Shifting one sublattice by u(1,1,1) makes the bonds along each axis alternately a + u and a − u to first order in u, so every atom has three short and three long bonds, the pattern of rhombohedral GeTe.

Draw every orbital with its positive lobe to the right. The facing lobes of neighbours then have opposite signs, and the σ matrix element of the attractive Hamiltonian is positive. For one spin,

H = Σ_n t_n (c†_n c_{n+1} + c†_{n+1} c_n) + Δ Σ_n (−1)ⁿ c†_n c_n,  t_n = t + (−1)ⁿ δ,  δ = αu,  t > 0.

The bond from an even site (A) to the next odd site (B) is the short one, a − u, and α > 0 because a shorter bond hops more strongly. The replacement c_n → (−1)ⁿ c_n reverses every t_n and leaves the site term alone, so on a ring with an even number of sites the spectrum does not depend on the overall sign of the hopping. The length of the chain is held fixed. There is one bond per atom. A repulsive bond energy Φ(d) gives Φ(a ∓ u) = Φ(a) ∓ Φ′u + Φ″u²/2; the linear terms cancel between long and short bonds, which leaves Ku²/2 per atom with K = Φ″(a).

**2. The simplest case: four identical sites**

Set Δ = 0 and close the chain after four sites. For δ = 0 the plane waves e^{iθn} with θ = 0, ±π/2, π have energies 2t cos θ = 2t, 0, 0, −2t. Four electrons fill −2t and half fill the degenerate pair at zero. The alternating part of the hopping, acting on e^{iθn}, gives at site n

δ(−1)ⁿ e^{iθ(n+1)} + δ(−1)^{n−1} e^{iθ(n−1)} = 2iδ sin θ · e^{i(θ+π)n},

so it couples θ to θ + π with strength 2|δ sin θ|. For θ = 0 and π the coupling vanishes. The pair ±π/2 differs by π and splits into ±2|δ|. The energy per atom is 2(−2t − 2|δ|)/4 = −t − |δ|. The gain is linear in |u| because the coupled states are exactly degenerate. A coupled pair separated by 4t|cos θ| would gain only 4δ² sin²θ/(4t|cos θ|) at second order. The infinite chain has a continuum of pairs running from one situation to the other, and ∫dθ/|cos θ| diverges logarithmically at π/2. That is the origin of u² ln u, between |u| and u².

**3. Bands of the infinite chain**

Write the amplitudes as A e^{iθn} on even sites and B e^{iθn} on odd sites, with θ = ka. The phases refer to the undisplaced positions; using displaced ones only multiplies B by a phase. An A site has a B neighbour on the right through t + δ and one on the left through t − δ, so

E A = Δ A + h B,  E B = h* A − Δ B,

h(θ) = (t + δ)e^{iθ} + (t − δ)e^{−iθ} = 2t cos θ + 2iδ sin θ.

The determinant condition (E − Δ)(E + Δ) = |h|² gives E = ±ε(θ) with

ε² = Δ² + 4t² cos²θ + 4δ² sin²θ = Δ² + 4δ² + 4(t² − δ²) cos²θ.  (1)

For |δ| < t the second form is smallest at θ = π/2, and the gap is

E_g = 2 (Δ² + 4δ²)^{1/2}.  (2)

The cell holds two atoms and two electrons, which fill the lower band for both spins. The energy per atom is 2 spins × (−⟨ε⟩) / 2 atoms. Since ε has period π and is even in θ, the average can be taken over a quarter circle:

e = −(2/π) ∫₀^{π/2} ε dθ.  (3)

Replacing cos²θ by 1 − sin²θ in the first form of (1) gives ε² = W²(1 − m sin²θ) with W² = Δ² + 4t² and m = 4(t² − δ²)/W². With the complete elliptic integrals 𝐄(m) = ∫₀^{π/2}(1 − m sin²θ)^{1/2}dθ and 𝐊(m) = ∫₀^{π/2}(1 − m sin²θ)^{−1/2}dθ,

e = −(2W/π) 𝐄(m).  (4)

Two limits at Δ = 0 check this. For δ = 0, m = 1, 𝐄 = ∫cos θ dθ = 1 and e(0) = −4t/π. For δ = t the long bonds are cut, m = 0, 𝐄 = π/2 and e = −2t, the bonding level of a dimer with hopping 2t. The program diagonalizes a 400-site ring in real space at nonzero u and Δ and asserts the gap (2) and the energy (4) to 10⁻¹⁰ eV, and the spectrum (1) and its independence of the sign of the hopping to 10⁻⁵ of each level energy.

**4. The logarithm, for identical atoms**

Set Δ = 0, z = δ/t with 0 < z < 1 (e is even in z), and φ = π/2 − θ, the distance from the Fermi point. Then ε = 2t r with r = (sin²φ + z² cos²φ)^{1/2}, and ∂r/∂z = z cos²φ/r, so (3) gives

de/dz = −(4t/π) z I(z),  I(z) = ∫₀^{π/2} cos²φ / r dφ.  (5)

At z = 0 the integrand behaves as 1/φ. To isolate that part, write cos²φ = cos φ + cos φ(cos φ − 1) and I = I₁ + I₂.

In I₁ substitute s = sin φ, so that ds = cos φ dφ and r² = z² + b²s² with b² = 1 − z²:

I₁ = ∫₀¹ ds/(z² + b²s²)^{1/2} = (1/b) arsinh(b/z) = (1/b) ln[(1 + b)/z].

The last step uses arsinh x = ln[x + (1 + x²)^{1/2}] and 1 + b²/z² = 1/z². Since b = 1 − z²/2 + …, I₁ = ln(2/z) + O(z² ln z).

In I₂ the numerator vanishes as φ², so z = 0 may be tried directly. With c = cos φ, 1 − c = s²/(1 + c), and dc = −s dφ,

I₂(0) = −∫₀^{π/2} c s/(1 + c) dφ = −∫₀¹ c/(1 + c) dc = −(1 − ln 2) = −0.306853.

The error of setting z = 0 needs a bound. Because r ≥ s,

0 ≤ 1/s − 1/r = z²c²/[r s (r + s)] ≤ z²/(2s³),  and also 1/s − 1/r ≤ 1/s.

The numerator obeys c(1 − c) ≤ s². The change of the integrand is therefore at most s, which is used for φ < z, and at most z²/(2s), which is used for φ > z. With s ≤ φ and s ≥ 2φ/π,

|I₂(z) − I₂(0)| ≤ z²/2 + (π/4) z² ln(π/2z).

Adding the pieces,

I(z) = ln(4/z) − 1 + O(z² ln z).  (6)

Now integrate (5). By parts, ∫₀^z w ln(4/w) dw = (z²/2) ln(4/z) + z²/4, and ∫₀^z w dw = z²/2, so

e(u) − e(0) = −(2t/π) z² [ln(4/z) − 1/2] + O(z⁴ ln z) = −(2α²/πt) u² [ln(4t/αu) − 1/2] + …  (7)

The program evaluates (3) and (5) by 30-digit quadrature at z = 0.1, 0.01 and 0.001. It asserts the closed form of I₁, the value of I₂(0), a remainder below z² ln(4/z) in (6) and a remainder below 0.3 t z⁴ ln(4/z) in (7). For t = 2 eV the ratio [e(u) − e(0)]/z² is −4.0727, −6.9922 and −9.9237 eV, against −4.0602, −6.9920 and −9.9237 eV from (7); at z = 0.1 the logarithmic form is 0.3 % smaller in magnitude than the quadrature. The ratio does not settle to a constant. The last decade lowers it by 2.9315 eV, and (2t/π) ln 10 = 1.27324 × 2.30259 eV = 2.9317 eV.

**5. The minimum**

Keep Δ general and use y = u² as the variable. For each θ, ε = (P + Ry)^{1/2} with P = Δ² + 4t² cos²θ and R = 4α² sin²θ, so d²(−ε)/dy² = R²/(4ε³) > 0. The elastic term is linear in y. The total energy is strictly convex in y and has one minimum on y ≥ 0: at y = 0 if the slope there is not negative, and otherwise where the slope vanishes. From dε/dy = 2α² sin²θ/ε,

de_tot/dy = K/2 − (2α²/πt) J = (2α²/πt)(1/λ − J),  J = ∫₀^{π/2} 2t sin²θ/ε dθ,  λ = 4α²/(πKt).  (8)

Since 𝐊 − 𝐄 = ∫[1 − (1 − m sin²θ)]/(1 − m sin²θ)^{1/2}dθ = m∫sin²θ/(1 − m sin²θ)^{1/2}dθ, the condition for a distorted minimum is

1/λ = J = (2t/W)(𝐊 − 𝐄)/m.  (9)

For Δ = 0, J equals I(z). It diverges as z → 0, so the slope at y = 0 is −∞ for every K. It falls monotonically to I(1) = ∫cos²φ dφ = π/4. A solution with z < 1, where the long bond keeps a positive hopping, requires 1/λ > π/4; for softer lattices the linear hopping law has been pushed beyond its range.

For small λ, insert (6) in (9):

z₀ = 4 exp(−1 − 1/λ),  E_g = 4t z₀ = 16t exp(−1 − 1/λ).  (10)

The elastic energy is Ku²/2 = (2t/π) z²/λ by the definition of λ. Adding (7) and using 1/λ = ln(4/z₀) − 1,

e_tot(z₀) − e(0) = −(2t/π) z₀² [ln(4/z₀) − 1/2 − 1/λ] = −t z₀²/π = −E_g²/(16πt).  (11)

The relative corrections to (10) and (11) are of order z₀² ln z₀. The distortion exists for any K but is exponentially small in 1/λ, so for a stiff chain a site-energy difference 2Δ as small as the gap (10) is enough to remove it (section 7).

Round model parameters, not fitted to any material: t = 2 eV, a = 3 Å, α = 1.5 eV/Å, K = 4 eV/Å². Then

λ = 4 × 2.25/(π × 4 × 2) = 0.35810,  1/λ = 2.79253 > π/4 = 0.78540,

z₀ = 4 exp(−3.79253) = 0.09015,  u₀ = z₀t/α = 0.1202 Å,  E_g = 8 eV × 0.09015 = 0.721 eV,  gain = t z₀²/π = 5.17 meV/atom.

Solving (9) exactly gives z = 0.09156, u = 0.1221 Å, bonds of 2.878 and 3.122 Å, E_g = 4 × 1.5 × 0.12208 eV = 0.7325 eV, and a net gain of 5.26 meV/atom, or 0.508 kJ/mol. Relative to the exact values, weak coupling is low by 1.5 % in u and E_g and by 1.7 % in the gain. The net gain is a small difference: the elastic cost is ½ × 4 × 0.12208² eV = 29.8 meV/atom, so the electronic gain is 29.8 + 5.3 = 35.1 meV/atom, and (7) at this z gives 1.27324 × 0.09156² × (3.777 − 0.5) eV = 35.0 meV/atom.

The program minimizes the energy of the 400-site ring directly and asserts agreement with (9) to 10⁻⁴ in u (relative) and 10⁻⁸ eV in the gain. It asserts positive second differences in y for Δ = 0, 0.2 and 0.5 eV, the limit π/4, and agreement of (10) and (11) with the exact solution within 3 % at K = 4 eV/Å² and within 0.1 % at K = 8 eV/Å².

**6. Two things that leave the logarithm alone**

A curved hopping law. For a smooth t(d), t(a ∓ u) = t ± αu + t″u²/2 + O(u³). The mean hopping becomes t + t″u²/2 and the half difference stays αu + O(u³). Inserting the shifted mean in −4t/π adds −(2/π)t″u², and its effect on (7) is O(u⁴ ln u). Curvature thus shifts K by −(4/π)t″ and leaves the coefficient of u² ln u unchanged. For t ∝ d⁻², α = 2t/a and t″ = 6t/a², so the added term is −12tu²/(πa²) = −0.84883 eV/Å² × u². Quadrature of the full d⁻² law against its own linearization gives the same number, asserted to 10⁻⁴ relative.

Other periods. A hopping modulation e^{iqan} couples θ to θ + qa with matrix element proportional to e^{iθ} + e^{−i(θ+qa)}, of modulus 2|cos(θ + qa/2)|. At second order an energy denominator between an occupied and an empty state vanishes only if both lie at Fermi points, which means qa = 0 or π. At qa = 0 the matrix element vanishes at θ = ±π/2, so only qa = π has a logarithm. On a 402-site ring, with the same root-mean-square bond change of 0.02 Å and hence the same elastic cost, the electronic energy change over u² is −0.038, −0.175, −0.527 and −1.097 eV/Å² at qa/π = 0.249, 0.498, 0.746 and 0.896, and −3.579 eV/Å² for alternation. The program asserts that alternation lies lowest of these five; it does not search all patterns.

The last number differs from (7), which at z = 0.015 gives −0.71620 × (5.586 − 0.5) = −3.643 eV/Å². The difference comes from the reference energy. On an undistorted ring with N = 4n + 2 sites the N/2 occupied levels sum to −2t/sin(π/N), by the geometric sum of N/2 cosines spaced 2π/N apart and centred on the band bottom. So e = −4t/[N sin(π/N)] ≈ −(4t/π)(1 + π²/6N²), lower than the infinite chain by 2.54648 × 1.645/402² eV = 2.59 × 10⁻⁵ eV. Divided by u² = 4 × 10⁻⁴ Å² this is 0.065 eV/Å², and −3.643 + 0.065 = −3.578 eV/Å².

**7. Two species: the logarithm is cut off**

For Δ ≠ 0, P ≥ Δ², and the binomial series of (P + Ry)^{1/2} converges uniformly in θ for 4α²u² < Δ². The energy is a power series in u², and by (8) its first term is

e(u) − e(0) = −(2α²/πt) u²/λ_c + O(u⁴),  1/λ_c = J(u = 0).  (12)

Convexity then decides the matter: the chain distorts if and only if 1/λ < 1/λ_c. Since J at u = 0 falls as Δ grows, this is the condition Δ < Δ_c, with Δ_c fixed by λ_c(Δ_c) = λ. The zero of the monotonic slope moves continuously out of y = 0, so the onset is continuous.

The size of J follows from (6). Let η = Δ/2t. Write ε² = W²(cos²θ + κ² sin²θ) with κ² = 1 − m = (Δ² + 4δ²)/W² = (η² + z²)/(1 + η²). The integral in (8) is then the integral in (5) with z replaced by κ, and exactly

J = (1 + η²)^{−1/2} I(κ).  (13)

For small η and z, J ≈ ln[4/(η² + z²)^{1/2}] − 1. The argument of the logarithm is 16t/E_g: the gap cuts it off, whatever its source. Three statements follow at leading order in weak coupling. At u = 0,

1/λ_c ≈ ln(8t/Δ) − 1.

In the distorted state η² + z² = z₀², so the gap keeps the value (10) of the chain of identical atoms. Setting z = 0 gives η_c = z₀, so that

2Δ_c = E_g(Δ = 0),  u = u₀ [1 − (Δ/Δ_c)²]^{1/2}.  (14)

Ionicity and distortion compete for one gap. The limit Δ → 0 returns section 5, and for Δ > Δ_c the chain is an undistorted insulator with gap 2Δ.

With the same parameters, 2α²/πt = 0.71620 eV/Å². For Δ = 0.2 eV, 1/λ_c = 3.3848 (logarithmic form ln 80 − 1 = 3.3820), which exceeds 1/λ = 2.7925, and the chain distorts. The coefficient in (12) is −0.71620 × 3.38476 = −2.4242 eV/Å², against −2.4241 eV/Å² on the ring (asserted to 10⁻³ relative). It outweighs K/2 = 2 eV/Å². The minimum has u = 0.1019 Å, bonds of 2.898 and 3.102 Å, and E_g = 2(0.2² + 4 × 1.5² × 0.10193²)^{1/2} eV = 0.7308 eV, up from 0.400 eV before distortion. The elastic cost is 20.8 meV/atom and the net gain 1.77 meV/atom, or 0.170 kJ/mol, a third of the gain at Δ = 0. For Δ = 0.5 eV, 1/λ_c = 2.4792 < 2.7925; the ring energy is asserted to exceed the undistorted one at five values of u from 0.005 to 0.3 Å, and the gap is 1.000 eV with no distortion. The threshold is Δ_c = 0.3634 eV, and the ring is asserted to gain energy from a small u at 0.98Δ_c and to lose it at 1.02Δ_c. The forms (14) and the constancy of the gap are asserted at Δ = Δ_c/2 within the same 3 % and 0.1 % as in section 5.

With the exact u₀ and Δ_c, the square-root law gives 0.10193 Å, equal to the exact u in all printed digits, which is closer than leading order promises. Equation (13) explains it. Let κ₀ = 0.09156 be the exact z at Δ = 0, so I(κ₀) = 1/λ. For small η, (13) requires I(κ) = (1 + η²/2)/λ, and dI/d ln κ ≈ −1 gives κ² = κ₀²(1 − η²/λ). Multiplying by 1 + η²,

η² + z² = κ₀² [1 − η²(1/λ − 1)],

so z² is still linear in η² at this order, and a straight line through the exact endpoints absorbs the first correction. The same relation gives the small drift of the gap: 0.7325 × (1 − 0.0025 × 1.7925/2) = 0.7309 eV at Δ = 0.2 eV, against 0.7308 eV, and 2Δ_c = 0.7325/(1 + 0.09156² × 1.7925)^{1/2} = 0.7271 eV, against 0.7269 eV.

A half-filled chain of identical atoms always distorts in this model, whereas a chain of two alternating species distorts only if Δ is below the threshold Δ_c. It remains to find how the energy and the gap change when three such chains cross in a cubic crystal, and what the model can say about GeTe.

Numbers in the example were calculated in double precision.
